# Surface potential under graded doping by shooting from the bulk

A solver for the surface potential of a MOS structure must choose where to start integrating Poisson's equation. Starting at the surface seems natural, because the gate voltage acts there. A trajectory started there and carried deep into the substrate almost never meets the bulk boundary condition. The cure is to impose that condition through the exact decaying solution at the edge of the graded layer. Starting on that solution and integrating to the surface leaves one bounded search for one number.

## The problem and its units

Let \(x\) be the depth below the oxide in p-type silicon, and let \(\psi\) be the electrostatic potential relative to the deep bulk. With \(V_t=kT/q\) and \(u=\psi/V_t\), assume one dimension, equilibrium, Boltzmann carriers and fully ionised acceptors:

\[
u''=K\left[N(x)+n_be^{u}-p_be^{-u}\right],\qquad K=\frac{q}{\epsilon_sV_t}. \tag{1}
\]

The doping satisfies \(N_b<N(x)\le N_{\max}\) for \(x<L\), and \(N=N_b\) for \(x\ge L\). Bulk neutrality gives \(p_b-n_b=N_b\), and \(u\to0\) as \(x\to\infty\).

With no oxide charge, the gate voltage above flat band is the surface potential plus the oxide drop. Continuity of displacement makes that drop \(-(\epsilon_s t_{ox}/\epsilon_{ox})\psi'(0)\). Dividing by \(V_t\),

\[
u_g=\frac{V_G-V_{FB}}{V_t}=u(0)-\gamma u'(0),\qquad
\gamma=\frac{\epsilon_s t_{ox}}{\epsilon_{ox}}. \tag{2}
\]

Here \(V_{FB}\) is the flat-band voltage of the uniform substrate. The graded layer has a built-in field, so it is not flat at \(V_G=V_{FB}\).

## Starting on the decaying solution

For small \(u\) in the substrate, (1) becomes \(u''=u/L_D^2\), with \(L_D^{-2}=K(p_b+n_b)\). Its modes are \(e^{\pm x/L_D}\), and the bulk condition removes the growing one.

The surviving mode can be continued to finite amplitude. Multiply (1) by \(u'\), with \(N=N_b\), and integrate from the deep bulk, where \(u=u'=0\):

\[
\frac{u'^2}{2}=K\left[N_bu+n_b(e^u-1)+p_b(e^{-u}-1)\right].
\]

Substitute \(N_b=p_b-n_b\) and set \(a=u(L)\). A decaying solution has \(u'\) opposite in sign to \(u\), so

\[
u'(L)=-f(a),\quad
\frac{f^2}{2}=K\left[p_b(e^{-a}-1+a)+n_b(e^a-1-a)\right], \tag{3}
\]

with \(f\) taking the sign of \(a\). Differentiating \(f^2/2\) gives

\[
f'(a)=\frac{K[n_b(e^a-1)-p_b(e^{-a}-1)]}{f(a)}>0,\qquad f'(0)=\frac1{L_D}. \tag{4}
\]

The numerator has the sign of \(a\), which proves the inequality. Near \(a=0\) the subtractions in (3) lose digits. There one uses

\[
\frac{f^2}{2}\simeq K\left[(p_b+n_b)\frac{a^2}{2}+(n_b-p_b)\frac{a^3}{6}+(p_b+n_b)\frac{a^4}{24}\right].
\]

## One unknown, one solution, a safe bracket

Take two starting values \(a_2>a_1\), and let \(z\) be the difference of their solutions. Subtracting the two equations and applying the mean-value theorem to the exponentials gives \(z''=\bar Qz\) with \(\bar Q>0\). At \(L\), \(z>0\) and, by (4), \(z'<0\). Moving towards the surface, \(z\) therefore rises, and so does \(-z'\). Both terms of \(u_g=u(0)-\gamma u'(0)\) increase with \(a\), so at most one \(a\) gives the required value \(u_g^*\).

A bracket follows from the sign of the charge. For \(u>0\), the right side of (1) is positive. At \(u=-\ln(N_{\max}/N_b)\) it is at most

\[
K\left[N_{\max}+n_b\frac{N_b}{N_{\max}}-(N_b+n_b)\frac{N_{\max}}{N_b}\right]
=Kn_b\left[\frac{N_b}{N_{\max}}-\frac{N_{\max}}{N_b}\right]<0,
\]

and it is lower still for smaller \(u\). Define

\[
B_+=\max(u_g^*,0),\qquad B_-=\min\left(u_g^*,-\ln\frac{N_{\max}}{N_b}\right). \tag{5}
\]

If an outward trajectory rises through \(B_+\), then \(u''>0\) makes both \(u\) and \(-u'\) keep rising. It either blows up or arrives with \(u_g>u_g^*\). A trajectory that falls through \(B_-\) likewise gives \(u_g<u_g^*\) or blows up downwards. Integration can stop at either limit, because the sign of the residual is already known.

This also proves existence. Large \(a\) exits above and very negative \(a\) exits below. The strict curvature signs exclude tangential contact before the surface, so each set of exiting \(a\) is open. Two disjoint open sets cannot cover the line, and by the ordering of solutions the remaining values form a closed interval \([\alpha,\beta]\). At \(\beta\) the trajectory just reaches \(B_+\) at \(x=0\), so \(u_g\ge u_g^*\); at \(\alpha\) it just reaches \(B_-\), so \(u_g\le u_g^*\). Continuity supplies the root.

## Where errors grow

Let \(w=\partial u/\partial a\) be the response within the family of bounded solutions. Differentiating (1) gives

\[
w''=Qw,\qquad Q=K(n+p)>0,\qquad w(L)=1,\quad w'(L)=-f'(a).
\]

As for \(z\), \(w>0\) and \(w'<0\) between \(L\) and the surface. Define \(r=-w'/w>0\). Then

\[
r'=-\frac{w''}{w}+\frac{w'^2}{w^2}=r^2-Q. \tag{6}
\]

In the substrate the same definition gives \(r=f'(u)>0\). At the surface, \(r_0=r(0)\) is the change of \(-u'(0)\) per change of \(u(0)\), so \(\epsilon_sr_0\) is the differential capacitance of the semiconductor per area.

Now consider any small error \(\delta u\), bounded or not. The combination \(D=\delta u'+r\,\delta u\) vanishes when the error is merely a change of \(a\), so it measures departure from the bounded family. Using \(\delta u''=Q\,\delta u\) and (6),

\[
D'=Q\,\delta u+(r^2-Q)\,\delta u+r\,\delta u'=rD. \tag{7}
\]

Hence \(D(x_2)=D(x_1)\exp\int_{x_1}^{x_2}r\,dx\). Going inward, a departure grows. Going outward, it shrinks by the same factor.

The growth is exponential in neutral material. Suppose \(Q\ge\kappa^2\) at every depth beyond \(x_1\). If \(r(x_1)<\kappa\), (6) would make \(r\) fall at a rate of at least \(\kappa^2-r(x_1)^2\), and it would reach zero at finite depth. That contradicts \(r>0\), so \(r\ge\kappa\). In ideal depletion, by contrast, \(Q\simeq0\) and \(r'=r^2\), which gives

\[
\exp\int_{x_1}^{x}r\,dx'=\frac{1}{1-r(x_1)(x-x_1)}.
\]

This growth is algebraic. The formula ceases to apply near the depletion edge, where holes make \(Q\) finite.

Outward integration has growth too, but it acts on \(a\). Since \(w(0)=\exp\int_0^Lr\,dx\) and \(-w'(0)=r_0w(0)\),

\[
S\equiv\frac{du_g}{da}=(1+\gamma r_0)\exp\int_0^Lr\,dx. \tag{8}
\]

The root search corrects \(a\), so this growth is harmless until the rounding of \(a\), or the noise of the integration near \(L\), is amplified to a size that matters.

For inward integration, let the guess for \(u(0)\) be wrong by \(\delta\), with the slope taken from (2) at fixed \(u_g\). Then \(\delta u'(0)=\delta/\gamma\), so \(D(0)=(1/\gamma+r_0)\delta\), and

\[
\frac{D(L)}{\delta}=\left(\frac1\gamma+r_0\right)\exp\int_0^Lr\,dx=\frac{S}{\gamma}. \tag{9}
\]

The same number governs both directions. The difference arises only if the inward run is continued into the substrate, where its growth goes on without limit. An inward run that stops at \(L\) and searches \(u(0)\) for a zero of \(u'(L)+f(u(L))\) avoids this too and solves the same problem. The essential step is the use of (3), not the direction of integration.

## The scheme

```
input: N(x), L, n_b, p_b, K, gamma, target u_g*
set B_plus and B_minus from (5)

residual(a):
    if a >= B_plus:  return positive
    if a <= B_minus: return negative
    u = a;  v = -f(a)                 # v = du/dx
    integrate u' = v, v' = right side of (1), from L down to 0
        if u reaches B_plus:  return positive
        if u reaches B_minus: return negative
    return u(0) - gamma*v(0) - u_g*

find the zero of residual on [B_minus, B_plus]
    by bisection or a bracketed secant method
return u(0), u'(0), a
```

An early exit should return a fixed large residual of the stated sign. An adaptive integrator may try values beyond the stopping limits within a step, so the exponentials need protection against overflow.

Each residual costs one integration across the graded layer, and no mesh has to be stored. Bisection needs about \(\log_2(\Delta a/\tau)\) integrations to reduce a bracket of width \(\Delta a\) to \(\tau\). For width 26 and \(\tau=10^{-15}\) this is 55. Integrating (6) alongside \(u\) also supplies the derivative (8), if a safeguarded Newton step is preferred.

## An implanted channel in three regimes

Take

\[
N(x)=N_b+(N_s-N_b)\left(1-\frac{x^2}{L^2}\right)^2,\qquad x<L,
\]

with \(N_s=10^{18}\) cm⁻³, \(N_b=10^{17}\) cm⁻³, \(L=60\) nm, \(n_i=10^{10}\) cm⁻³ and 2 nm of SiO₂ at 300 K. Relative permittivities of 11.7 and 3.9 give \(\gamma=2\times11.7/3.9=6\) nm. The other scales are \(V_t=25.85\) mV and \(L_D=12.93\) nm.

| \(V_G-V_{FB}\) (V) | \(\psi_s\) (V) | \(u_s\) | \(a\) |
|---|---|---|---|
| −1.0 | −0.2000 | −7.735 | −0.3372 |
| 0.8 | 0.5563 | 21.519 | −0.3091 |
| 1.6 | 1.0086 | 39.015 | 0.0555 |

These runs searched \(-6\le a\le20\) and stopped at \(u=-25\) or 60. At −1.0 and 1.6 V one of these limits lies inside (5), but the sign of the residual is still known. Multiplying (1) by \(u'\) and integrating shows that a trajectory reaching either limit has \(\gamma|u'|>10^5\), far more than \(|u_g^*|<62\), and its slope keeps steepening towards the surface. As a test, (1) was also solved as a boundary-value problem down to \(L+30L_D\), extrapolating from meshes of 2000 and 4000 cells. The values of \(u_s\) agree within \(4\times10^{-10}\). This measures numerical agreement within the model, not physical accuracy.

At 0.8 V the surface potential is positive but \(a\) is negative. Neutrality in the more heavily doped layer favours \(u\simeq-\ln(N/N_b)<0\), and this built-in potential reaches \(L\). The sign of \(a\) therefore cannot be inferred from that of \(u_s\), and the bracket must admit both.

At 1.6 V, a uniform substrate with the same \(N_b\) and \(V_{FB}\) has \(\psi_s=1.0155\) V, so the implant lowers \(\psi_s\) by 6.9 mV. The sign follows from (1). The difference \(z\) between graded and uniform solutions obeys \(z''=\bar Qz+K(N-N_b)\), which forbids a positive interior maximum. The gate condition gives \(z'(0)=z(0)/\gamma\), which forbids a positive maximum at the surface.

## Reading the error growth

At 0.8 V the depletion edge, defined by \(p=N/2\), lies at 32.2 nm. The integral of \(r\) is 2.330 from the surface to this edge and 3.020 from there to \(L\). With \(r_0=0.0312\) nm⁻¹, (8) gives

\[
S=(1+6\times0.0312)e^{5.350}\simeq250.
\]

Finite differences in \(a\) give 250.1. Dividing by \(\gamma\) predicts an inward growth of 41.68 nm⁻¹, and perturbed inward runs give the same value to four digits. At 1.6 V, \(S\) is 309, with \(r_0=1.39\) nm⁻¹ because the inversion layer responds strongly.

The opposite behaviour appears when a slope defect \(\eta\) is added at depth \(d\) during an outward run and \(a\) is solved again. The surface departure is \(D_0=\eta\exp(-\int_0^dr\,dx)\). Fixed \(u_g\) requires \(\delta u_s=\gamma\,\delta u'(0)=\gamma(D_0-r_0\delta u_s)\), hence

\[
\delta u_s=\frac{\gamma\eta}{1+\gamma r_0}\exp\left(-\int_0^dr\,dx\right). \tag{10}
\]

At 0.8 V and \(d=55\) nm the exponential is 0.00738, so \(\delta u_s/\eta=6\times0.00738/1.187=0.0373\) nm. Runs with \(\eta=\pm10^{-3}\) nm⁻¹ reproduce this value. At \(d=30\) nm the ratio is 0.658 nm: the deeper defect is the better forgotten. Equation (10) describes the re-solved boundary problem and not the direction of the run. The same defect in an inward run matched to (3) at \(L\) shifts \(u_s\) by the same amount.

For an inward run, take \(r\simeq1/L_D\) in the substrate. A growing error \(Ce^{x/L_D}\) has \(D=2\,\delta u/L_D\), so

\[
\delta u(x)\simeq\frac{L_D}{2}\frac{S}{\gamma}\,\delta\,e^{(x-L)/L_D}. \tag{11}
\]

With \(\delta=10^{-6}\) at 0.8 V, this reaches 1 at \(60+12.93\ln(3.71\times10^3)\simeq166\) nm. The full equation passes \(u=1\) at 167.1 nm. This closeness is partly a cancellation. Just beyond \(L\), where \(u<0\), \(r=f'(u)\) exceeds \(1/L_D\), so the prefactor in (11) is about 10% low, and the linearised equation along the true profile reaches 1 at 164.9 nm. The nonlinear run arrives about 2 nm later than that. Reducing \(\delta\) to \(10^{-8}\) and \(10^{-10}\) moves the escape only to 226.6 and 286.1 nm. Each factor \(F\) in accuracy buys a depth \(L_D\ln F\).

## Failure modes

**Inward shooting.** The surface potential itself can still be found by bisection. Two inward trajectories satisfying (2) stay ordered, because their difference starts with positive value and slope. Once \(u>0\) and \(u'>0\), upward escape is irreversible; once \(u<-\ln(N_{\max}/N_b)\) and \(u'<0\), downward escape is. Bisection on the direction of escape reproduces the outward \(u_s\) within \(10^{-10}\) at 0.8 and 1.6 V. Even so, the final upper trajectories pass \(u=1\) at 413 and 408 nm. These depths are set by rounding and tolerance, and a looser tolerance moves them by 10 to 30 nm. The damage lies deep. At 0.8 V the error in \(u\) stays below \(10^{-6}\) down to about 230 nm, some 13 Debye lengths beyond \(L\), where \(|u|\) itself is about as small. An inward search for \(u=0\) at \(L+10L_D\), with early exits returning a signed residual, also finds \(u_s\) within a few times \(10^{-10}\). What fails is the decaying tail at greater depth, and a residual taken there cannot be driven to zero: by (11), one rounding unit of \(u_s\) changes \(u\) at \(L+20L_D\) by about \(5\times10^{-4}\). Stopping at \(L\) and matching to (3) removes both the choice of a truncation depth and the integration through the substrate.

**A thick neutral graded layer.** Outward shooting is then limited by amplified numerical noise, of which the rounding of \(a\) is the unavoidable part. At 0.8 V one rounding unit moves the gate voltage by \(3.6\times10^{-16}\) V. An added neutral thickness of \(m\) local Debye lengths multiplies this by about \(e^m\), if \(a\) keeps its size. From this source alone a step of \(10^{-6}\) V is reached at \(m\simeq\ln(2.8\times10^9)\simeq22\), which is an upper bound; for a plateau at \(N_s\) added at the surface the factor is about \(1.6e^m\), which gives \(m\simeq21\). Noise from the integration is amplified in the same way and is larger: with a plateau at \(N_s\) added and a tolerance of \(10^{-11}\), the residual jumps by about \(10^{-6}\) V between neighbouring values of \(a\) already at \(m\simeq19\). A boundary-value solver, which determines all mesh values together, avoids this dependence on a single starting number.

**Retrograde doping.** If \(N\) falls below \(N_b\) near the surface, but stays above some \(N_{\min}>0\), then (7) still holds because \(Q>0\). The zero in \(B_+\) must be replaced by \(\ln(N_b/N_{\min})\), above which the right side of (1) is positive for every \(N\ge N_{\min}\). The upward escape threshold changes in the same way.

## What a real transistor changes

The parameters are rough values for a planar silicon n-channel transistor with a threshold-adjust implant and a metal gate. At 1.6 V the oxide field is \((1.6-1.009)/2=0.296\) V/nm, or 2.96 MV/cm, and at −1.0 V it is 4.0 MV/cm; both lie below a rough breakdown field of 10 MV/cm. The largest correction estimated here is quantum confinement. Its size depends on the surface orientation: self-consistent Schrödinger–Poisson solutions with bulk effective masses and a hard wall give about 95 mV for (100), 113 mV for (110) and 116 mV for (111). Penetration into a 3.1 eV barrier with an oxide mass of \(0.5m_e\) lowers these to about 86, 98 and 99 mV. For (100), with \(m_z=0.916m_e\) and two valleys, a triangular well with one occupied subband raises \(\psi_s\) by about 0.1 V at fixed \(V_G-V_{FB}\), so the model's 1.009 V should not be trusted to millivolts. Fermi statistics without confinement add 10 mV; the confinement estimate already includes degeneracy, so the two should not be summed. A rough gap narrowing of 0.04 eV, applied uniformly at all depths, lowers \(\psi_s\) by 36 mV. A narrowing that follows \(N(x)\), from about 42 meV at the surface to 6 meV in the bulk, lowers it by 6 to 38 mV depending on the share that falls on the conduction-band edge, and by 22 mV for an equal share. Operation at 358 K, with \(V_G-V_{FB}\) held fixed, lowers it by 38 mV if the gap is kept at 1.12 eV in \(n_i(T)\), and by 50 to 55 mV once the shrinking of the gap with temperature is included. Incomplete boron ionisation shifts the bulk Fermi level by about 2 mV. This estimate uses a fixed acceptor level 45 meV above the valence band with degeneracy 4. It makes neutral material at \(10^{18}\) cm⁻³ only about 67% ionised, which overstates the effect, because the level becomes shallower as the doping approaches the Mott density. Including this at all depths moves \(\psi_s\) by less than 2 mV in the three tabulated cases and by 5 mV at \(V_G=V_{FB}\), and it moves \(a\) by 0.02 to 0.03. The accumulation row also lies outside the Boltzmann regime: at −1.0 V the surface hole density is about seven times \(N_V=3.1\times10^{19}\) cm⁻³, and Fermi statistics for holes move \(\psi_s\) from −0.200 to about −0.221 V. Hole confinement is not estimated. At 1.6 V, tunnelling from the inversion layer to the gate is of order \(10^{-3}\) A/cm². A WKB estimate with a 3.1 eV barrier and an oxide mass of \(0.5m_e\) gives an electron lifetime of 0.6 ms, and a mass of \(0.4m_e\) shortens it about tenfold. At −1.0 V electrons tunnel from the metal instead, and the current depends on its work function: with an oxide mass of \(0.5m_e\), a WKB estimate gives a few times \(10^{-2}\) A/cm² for an n⁺-like gate and about \(10^{-3}\) A/cm² for a midgap gate. Under a 50 nm × 50 nm gate the depletion region holds about 84 acceptors, with a Poisson spread of 11%. Its depth, 51 nm, is comparable with that gate length, so a device this short also breaks the one-dimensional assumption; that error is not estimated here. The numerical output below gives the remaining values.

## Table of computed values

```
surface / bulk doping: 1.0e+18 / 1.0e+17 cm^-3
graded depth L: 60.0 nm; oxide: 2.0 nm; gamma: 6.00 nm
kT/q at 300 K: 25.852 mV; n_i: 1.0e+10 cm^-3
bulk Debye length L_D: 12.929 nm
start slope, largest relative error: 7.9e-13
VG-VFB -1.0 V: psi_s -0.199968 V, u_s -7.73510
   a = u(L): -0.337204216703; u_s minus mesh result: -4.0e-10
VG-VFB +0.8 V: psi_s +0.556302 V, u_s +21.51872
   a = u(L): -0.309053562688; u_s minus mesh result: -8.6e-12
VG-VFB +1.6 V: psi_s +1.008604 V, u_s +39.01454
   a = u(L): +0.055512577308; u_s minus mesh result: +1.0e-10
uniform substrate at 1.6 V: psi_s 1.015526 V
0.8 V: r(0) 0.0312 /nm; depletion edge 32.23 nm
   integral of r: 0 to edge 2.330, edge to L 3.020
   du_gate/da: formula 2.50086e+02, measured 2.50086e+02
   inward D(L)/du_s: formula 4.16810e+01, measured 4.16818e+01 /nm
   gate voltage step from one rounding unit of a: 3.6e-16 V
1.6 V: r(0) 1.3913 /nm; depletion edge 50.76 nm
   integral of r: 0 to edge 2.802, edge to L 0.695
   du_gate/da: formula 3.08658e+02, measured 3.08658e+02
   inward D(L)/du_s: formula 5.14429e+01, measured 5.14446e+01 /nm
   gate voltage step from one rounding unit of a: 5.5e-17 V
0.8 V, slope defect at 30 nm: damping factor 1.3012e-01
   du_s/defect: formula 6.57728e-01, measured 6.57729e-01 nm
0.8 V, slope defect at 55 nm: damping factor 7.3778e-03
   du_s/defect: formula 3.72940e-02, measured 3.72941e-02 nm
0.8 V inward bisection: u_s minus outward +5.6e-11, escapes at 412.8 nm
1.6 V inward bisection: u_s minus outward +4.2e-11, escapes at 408.3 nm
0.8 V inward, error 1e-06 in u_s: escape at 167.07 nm
0.8 V inward, error 1e-08 in u_s: escape at 226.61 nm
0.8 V inward, error 1e-10 in u_s: escape at 286.14 nm
escape delay per factor e in accuracy: 12.929 nm
1.6 V: silicon field 0.986 MV/cm, oxide field 2.957 MV/cm
band bending / gap: 1.009 / 1.12 eV
inversion sheet 3.059e+12 cm^-2; surface n/N_c 3.14
psi_s shift, Fermi statistics: +9.9 mV
lowest subband 0.144 eV; one-subband psi_s shift +101 mV
psi_s shift, rough gap narrowing 0.04 eV: -35.7 mV
psi_s shift at 358 K, same VG-VFB: -37.9 mV
bulk boron ionised: 93.6 %; Fermi-level shift 1.7 mV
gate tunnelling, rough: 8e-04 A/cm^2, electron lifetime 6e-04 s
acceptors in depletion under 50 nm x 50 nm: 84, spread 10.9 %
```
